# How far does Pulay pressure shift a relaxed cell volume?: a program that tests the result

```python
"""
Result under test: a plane-wave basis kept fixed while the cell changes adds
a negative (inward) Pulay pressure of size p, and the volume error is
    dV/V = -p/B                              (small p/B)
    V/V0 = (1 + B1*p/B)**(-1/B1)             (finite compression)
with B the bulk modulus and B1 its pressure derivative. The Pulay pressure is
    P_pulay = (2/3) * (Ecut/V) * dE/dEcut.
Symbols: V volume per atom, Ecut kinetic cutoff, rs electron-sphere radius,
core = empty-core radius. Hartree atomic units inside, GPa and eV in print.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

HARTREE_J = const.physical_constants["Hartree energy"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
GPA = HARTREE_J / BOHR_M**3 / 1e9
EV = HARTREE_J / const.e
ANG = BOHR_M * 1e10


# ---------- metal model: electron gas with empty-core ions on a bcc lattice
def bcc_madelung(eta):
    """Energy times rs of unit point ions in a uniform background (Ewald)."""
    omega = 4 * np.pi / 3
    a = (2 * omega) ** (1 / 3)
    n = np.array(list(itertools.product(range(-6, 7), repeat=3)), float)
    sites = a * np.vstack([n, n + 0.5])
    r = np.linalg.norm(sites, axis=1)
    r = r[r > 1e-9]
    even = n[(n.sum(axis=1) % 2) == 0]
    g2 = (2 * np.pi / a) ** 2 * (even**2).sum(axis=1)
    g2 = g2[g2 > 1e-9]
    real = np.sum(erfc(eta * r) / r)
    recip = 4 * np.pi / omega * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
    self_term = 2 * eta / np.sqrt(np.pi) + np.pi / (eta**2 * omega)
    return 0.5 * (real + recip - self_term)


madelung = bcc_madelung(1.1)
assert abs(madelung - bcc_madelung(1.5)) < 1e-8

vol, core = sp.symbols("vol core", positive=True)
rs = (3 * vol / (4 * sp.pi)) ** sp.Rational(1, 3)
k_fermi = (9 * sp.pi / 4) ** sp.Rational(1, 3) / rs
kinetic = sp.Rational(3, 10) * k_fermi**2
exchange = -3 * k_fermi / (4 * sp.pi)
core_term = 3 * core**2 / (2 * rs**3)
correlation = -0.44 / (rs + 7.8)
energy_expr = kinetic + exchange + correlation + madelung / rs + core_term
metal_e, metal_d1, metal_d2, metal_d3 = [
    sp.lambdify((vol, core), sp.diff(energy_expr, vol, order), "numpy")
    for order in range(4)]

# Electron-gas and core terms from their defining integrals at one density.
v_test, c_test = 200.0, 1.5
kf = (3 * np.pi**2 / v_test) ** (1 / 3)
kin_int = quad(lambda x: 3 * x**2 * 0.5 * (kf * x) ** 2, 0, 1)[0]


def exchange_integrand(x):
    if x <= 0 or x >= 1:
        return 0.0
    shape = 1 + (1 - x * x) / (2 * x) * np.log((1 + x) / (1 - x))
    return -0.5 * 3 * x**2 * kf / np.pi * shape


exc_int = quad(exchange_integrand, 0, 1)[0]
core_int = quad(lambda r: 4 * np.pi * r / v_test, 0, c_test)[0]
subs = {vol: v_test, core: c_test}
assert abs(kin_int - float(kinetic.subs(subs))) < 1e-8
assert abs(exc_int - float(exchange.subs(subs))) < 1e-7
assert abs(core_int - float(core_term.subs(subs))) < 1e-8


def metal_state(c):
    """Equilibrium volume, bulk modulus and its pressure derivative."""
    low, high = [4 * np.pi / 3 * r**3 for r in (3.0, 7.0)]
    v = brentq(lambda x: metal_d1(x, c), low, high, xtol=1e-10)
    return v, v * metal_d2(v, c), -1 - v * metal_d3(v, c) / metal_d2(v, c)


def exact_compression(p, c, v_eq):
    """Fractional volume loss from solving P(V) = p on the energy curve."""
    v = brentq(lambda x: -metal_d1(x, c) - p, 0.5 * v_eq, v_eq)
    return 1 - v / v_eq


def finite_compression(x, b1):
    return 1 - (1 + b1 * x) ** (-1 / b1)


p_ref = 1.0 / GPA
CORE_NA, CORE_SOFT = 1.7, 2.2
v_na, b_na, b1_na = metal_state(CORE_NA)
v_soft, b_soft, b1_soft = metal_state(CORE_SOFT)
lin_na, lin_soft = p_ref / b_na, p_ref / b_soft
exact_na = exact_compression(p_ref, CORE_NA, v_na)
exact_soft = exact_compression(p_ref, CORE_SOFT, v_soft)
fin_na = finite_compression(lin_na, b1_na)
fin_soft = finite_compression(lin_soft, b1_soft)
tiny = exact_compression(0.01 * p_ref, CORE_NA, v_na)
assert abs(tiny / (0.01 * lin_na) - 1) < 0.01
assert abs(fin_na - exact_na) < 0.005
assert abs(fin_soft - exact_soft) < 0.02
assert lin_na > 0.10 and exact_soft > 0.10 and exact_na < lin_na

# ---------- diamond from rough measured sizes
B_DIAMOND_GPA, A_DIAMOND_ANG, B1_ROUND = 440.0, 3.6, 4.0
v_dia = (A_DIAMOND_ANG / ANG) ** 3 / 8
lin_dia = 1.0 / B_DIAMOND_GPA
fin_dia = finite_compression(lin_dia, B1_ROUND)
assert lin_dia < 0.005
b_limit = brentq(lambda b: finite_compression(1 / b, B1_ROUND) - 0.1, 2, 50)
slope_na, slope_dia = 1.5 * p_ref * v_na, 1.5 * p_ref * v_dia
equal_p_ratio = lin_na / lin_dia
equal_slope_ratio = equal_p_ratio * v_dia / v_na

# ---------- plane-wave test: localized electron in a simple cubic cell
DEPTH, WIDTH = 4.0, 1.0


def make_basis(cutoff, volume, mesh):
    """Integer plane-wave sets for the irreducible points of a shifted mesh."""
    a = volume ** (1 / 3)
    radius = np.sqrt(2 * cutoff) * a / (2 * np.pi)
    m = int(radius) + 2
    grid = np.array(list(itertools.product(range(-m, m + 1), repeat=3)), float)
    values = [(2 * i + 1) / (2 * mesh) for i in range(mesh // 2)]
    result, total = [], 0
    for k in itertools.combinations_with_replacement(values, 3):
        weight = len(set(itertools.permutations(k)))
        q2 = ((grid + np.array(k)) ** 2).sum(axis=1)
        keep = q2 < radius**2
        n = grid[keep]
        n2 = (n**2).sum(axis=1)
        diff2 = n2[:, None] + n2[None, :] - 2 * n @ n.T
        result.append((weight, q2[keep], diff2))
        total += weight
    return [(w / total, q2, d2) for w, q2, d2 in result]


def level(basis, volume):
    """Mesh average of the lowest eigenvalue with the given plane waves."""
    b2 = (2 * np.pi) ** 2 / volume ** (2 / 3)
    amp = -DEPTH * (2 * np.pi * WIDTH**2) ** 1.5 / volume
    total = 0.0
    for weight, q2, diff2 in basis:
        h = amp * np.exp(-0.5 * WIDTH**2 * b2 * diff2)
        h[np.diag_indices_from(h)] += 0.5 * b2 * q2
        total += weight * eigh(h, eigvals_only=True,
                               subset_by_index=[0, 0])[0]
    return total


def level_pressure(basis, volume):
    h = 1e-3 * volume
    return -(level(basis, volume + h) - level(basis, volume - h)) / (2 * h)


def relax(basis):
    """Volume of lowest total energy with the plane-wave set held fixed."""
    fit = minimize_scalar(
        lambda v: metal_e(v, CORE_NA) + level(basis, v),
        bounds=(0.75 * v_na, 1.05 * v_na), method="bounded",
        options={"xatol": 1e-3})
    return fit.x


CUT_LOW, CUT_HIGH, CUT_REF = 9.0, 14.0, 18.0
ref_basis = make_basis(CUT_REF, v_na, 4)
e_ref = level(ref_basis, v_na)
p_true = level_pressure(ref_basis, v_na)
v_conv = v_na * (1 + p_true / b_na)

low_basis = make_basis(CUT_LOW, v_na, 6)
error_low = level(low_basis, v_na) - e_ref
pulay_low = level_pressure(low_basis, v_na) - p_true
assert error_low > 0 and pulay_low < 0
assert abs(p_true) < 0.1 * abs(pulay_low)

# Cutoff scaling: slope of the basis error at constant volume.
log_steps = np.linspace(-0.15, 0.15, 7)
errors = [level(make_basis(CUT_LOW * np.exp(s), v_na, 6), v_na) - e_ref
          for s in log_steps]
curve = np.polyfit(log_steps, np.log(errors), 2)
cut_slope = np.exp(curve[2]) * curve[1]
pulay_scaling = 2 / 3 * cut_slope / v_na
assert abs(pulay_scaling / pulay_low - 1) < 0.08

# Relaxation with the coarse basis: the Pulay pressure falls on the way.
v_low = relax(low_basis)
shift_low = 1 - v_low / v_conv
p_level_end = level_pressure(low_basis, v_low)
p_metal_end = -metal_d1(v_low, CORE_NA)
estimate_low = -pulay_low / b_na
finite_low = finite_compression(estimate_low, b1_na)
assert abs(p_metal_end + p_level_end) * GPA < 0.005
assert abs(p_level_end) < abs(pulay_low)
assert 0 < shift_low < finite_low < estimate_low

# Relaxation with the fine basis: the linear estimate must hold.
# The reference basis itself keeps about -0.004 GPa of Pulay pressure. Against
# a converged basis the fine-basis Pulay pressure is about -0.040 GPa, and both
# volume errors are about a tenth larger in size than the printed ones.
high_basis = make_basis(CUT_HIGH, v_na, 4)
pulay_high = level_pressure(high_basis, v_na) - p_true
shift_high = 1 - relax(high_basis) / v_conv
estimate_high = -pulay_high / b_na
assert pulay_high < 0 and abs(shift_high / estimate_high - 1) < 0.10

# ---------- printed numbers
print(f"Pulay pressure size assumed: {p_ref * GPA:.1f} GPa")
print(f"bcc Madelung energy times rs: {madelung:.6f} hartree bohr")
print("-- sodium model")
print(f"core radius: {CORE_NA:.1f} bohr")
print(f"equilibrium rs: {(3 * v_na / (4 * np.pi)) ** (1 / 3):.3f} bohr")
print(f"volume per atom: {v_na:.1f} bohr^3 = {v_na * ANG**3:.2f} A^3")
print(f"bcc lattice constant: {(2 * v_na) ** (1 / 3) * ANG:.3f} A")
print(f"bulk modulus: {b_na * GPA:.2f} GPa")
print(f"pressure derivative of B: {b1_na:.2f}")
print(f"linear volume error: {-100 * lin_na:.2f} %")
print(f"finite-formula volume error: {-100 * fin_na:.2f} %")
print(f"exact model volume error: {-100 * exact_na:.2f} %")
print(f"exact length error: {100 * ((1 - exact_na) ** (1 / 3) - 1):.2f} %")
print("-- softer alkali-like model")
print(f"core radius: {CORE_SOFT:.1f} bohr")
print(f"bulk modulus: {b_soft * GPA:.2f} GPa")
print(f"pressure derivative of B: {b1_soft:.2f}")
print(f"linear volume error: {-100 * lin_soft:.2f} %")
print(f"finite-formula volume error: {-100 * fin_soft:.2f} %")
print(f"exact model volume error: {-100 * exact_soft:.2f} %")
print("-- diamond, rough inputs")
print(f"bulk modulus (rough): {B_DIAMOND_GPA:.0f} GPa")
print(f"lattice constant (rough): {A_DIAMOND_ANG:.1f} A")
print(f"pressure derivative of B (round): {B1_ROUND:.0f}")
print(f"volume per atom: {v_dia * ANG**3:.2f} A^3")
print(f"linear volume error: {-100 * lin_dia:.3f} %")
print(f"finite-formula volume error: {-100 * fin_dia:.3f} %")
print(f"linear length error: {-100 * lin_dia / 3:.3f} %")
print("-- comparison")
print(f"B below which 1 GPa costs 10 % (B1 = 4): {b_limit:.2f} GPa")
print(f"-dE/dlnEcut for 1 GPa, sodium: {slope_na * EV:.3f} eV/atom")
print(f"-dE/dlnEcut for 1 GPa, diamond: {slope_dia * EV:.3f} eV/atom")
print(f"linear error ratio Na/diamond, equal p: {equal_p_ratio:.1f}")
print(f"linear error ratio, equal slope: {equal_slope_ratio:.1f}")
print("-- plane-wave test, Gaussian well in the sodium volume")
print(f"well depth: {DEPTH:.1f} hartree, width: {WIDTH:.1f} bohr")
print(f"cutoffs: {CUT_LOW:.0f}, {CUT_HIGH:.0f}, ref {CUT_REF:.0f} hartree")
print(f"reference level: {e_ref:.5f} hartree")
print(f"reference level pressure: {p_true * GPA:.4f} GPa")
print(f"low cutoff, basis error: {error_low * EV:.4f} eV")
print(f"low cutoff, dE/dlnEcut: {cut_slope * EV:.4f} eV")
print(f"low cutoff, direct Pulay pressure: {pulay_low * GPA:.3f} GPa")
print(f"low cutoff, scaling formula: {pulay_scaling * GPA:.3f} GPa")
print(f"low cutoff, linear estimate: {-100 * estimate_low:.2f} %")
print(f"low cutoff, finite estimate: {-100 * finite_low:.2f} %")
print(f"low cutoff, relaxed volume error: {-100 * shift_low:.2f} %")
print(f"level pressure at relaxed volume: {p_level_end * GPA:.3f} GPa")
print(f"metal pressure at relaxed volume: {p_metal_end * GPA:.3f} GPa")
print(f"high cutoff, Pulay pressure relative to ref: {pulay_high * GPA:.4f} GPa")
print(f"high cutoff, linear estimate: {-100 * estimate_high:.3f} %")
print(f"high cutoff, relaxed volume error: {-100 * shift_high:.3f} %")
print("tests ok")
```

It prints:

```
Pulay pressure size assumed: 1.0 GPa
bcc Madelung energy times rs: -0.895929 hartree bohr
-- sodium model
core radius: 1.7 bohr
equilibrium rs: 3.931 bohr
volume per atom: 254.5 bohr^3 = 37.72 A^3
bcc lattice constant: 4.225 A
bulk modulus: 7.55 GPa
pressure derivative of B: 3.22
linear volume error: -13.25 %
finite-formula volume error: -10.45 %
exact model volume error: -10.49 %
exact length error: -3.63 %
-- softer alkali-like model
core radius: 2.2 bohr
bulk modulus: 3.68 GPa
pressure derivative of B: 3.24
linear volume error: -27.20 %
finite-formula volume error: -17.72 %
exact model volume error: -17.91 %
-- diamond, rough inputs
bulk modulus (rough): 440 GPa
lattice constant (rough): 3.6 A
pressure derivative of B (round): 4
volume per atom: 5.83 A^3
linear volume error: -0.227 %
finite-formula volume error: -0.226 %
linear length error: -0.076 %
-- comparison
B below which 1 GPa costs 10 % (B1 = 4): 7.63 GPa
-dE/dlnEcut for 1 GPa, sodium: 0.353 eV/atom
-dE/dlnEcut for 1 GPa, diamond: 0.055 eV/atom
linear error ratio Na/diamond, equal p: 58.3
linear error ratio, equal slope: 9.0
-- plane-wave test, Gaussian well in the sodium volume
well depth: 4.0 hartree, width: 1.0 bohr
cutoffs: 9, 14, ref 18 hartree
reference level: -1.49801 hartree
reference level pressure: -0.0220 GPa
low cutoff, basis error: 0.0466 eV
low cutoff, dE/dlnEcut: -0.2959 eV
low cutoff, direct Pulay pressure: -0.841 GPa
low cutoff, scaling formula: -0.838 GPa
low cutoff, linear estimate: -11.14 %
low cutoff, finite estimate: -9.08 %
low cutoff, relaxed volume error: -7.62 %
level pressure at relaxed volume: -0.708 GPa
metal pressure at relaxed volume: 0.708 GPa
high cutoff, Pulay pressure relative to ref: -0.0365 GPa
high cutoff, linear estimate: -0.483 %
high cutoff, relaxed volume error: -0.470 %
tests ok
```
